# Height of a zinc-oxide grain-boundary barrier after stress adds piezoelectric charge: test program

```python
"""
Result under test: height of a ZnO grain-boundary barrier after positive
piezoelectric charge Q (C/m^2) is added at fixed trapped-electron density N0:
    height = height0 * (1 - Q/(e*N0))**2
Also tested: corrections for mobile electrons and for refilling of traps, and
the least exponent for tunnelling-assisted crossing (not the full current).
Heights are band bendings in eV; other internal quantities are SI unless stated.
dos = trap states per m^2 and eV around the Fermi level (0: fixed charge).
tail = electron pressure / electron density in the grain interior, in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

e, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
trapped = 5.5e16
height0 = 0.81
piezo = 2.5e-3
temperature = 300.0
rel_perm = 8.5
rel_mass = 0.24
eps = rel_perm * const.epsilon_0
mass = rel_mass * m0
vt = kB * temperature / e
band_density = 2 * (mass * kB * temperature / (2 * np.pi * hbar**2))**1.5

# Main result and depletion quantities
fraction = piezo / (e * trapped)
net = trapped - piezo / e


def barrier(q, dos=0.0, tail=0.0):
    base = height0 - tail
    a = dos * base / trapped
    if a == 0:
        s = 1 - q
    else:
        s = (np.sqrt(1 + 4 * a * (1 + a - q)) - 1) / (2 * a)
    return tail + base * s**2


height1 = barrier(fraction)
linear = height0 * (1 - 2 * fraction)
donors = e * trapped**2 / (8 * eps * height0)
width0, width1 = trapped / (2 * donors), net / (2 * donors)
field0, field1 = e * trapped / (2 * eps), e * net / (2 * eps)

# Height from the first moment of the depletion charge
moment = quad(lambda y: y * width1**2, 0, 1)[0]
assert abs(e * donors * moment / eps - height1) < 1e-9

# Fermi-Dirac integrals, by the trapezoid rule in s = sqrt(energy/kT)
s_grid = np.linspace(0, 8, 161)
s_weight = np.full(161, s_grid[1])
s_weight[[0, -1]] *= 0.5


def fermi_integrals(eta):
    """Orders 1/2 and -1/2, each tending to exp(eta) when dilute."""
    eta = np.atleast_1d(eta)
    occ = 1 / (1 + np.exp(s_grid[None, :]**2 - eta[:, None]))
    half = occ @ (s_weight * s_grid**2) * 4 / np.sqrt(np.pi)
    minus_half = occ @ s_weight * 2 / np.sqrt(np.pi)
    return half, minus_half


def interior(donor_density):
    """Reduced Fermi energy and pressure per electron (eV) in the grain."""
    eta = brentq(lambda z: band_density * fermi_integrals(z)[0][0]
                 / donor_density - 1, -15, 10)
    occ = 1 / (1 + np.exp(s_grid**2 - eta))
    three_half = occ @ (s_weight * s_grid**4) * 8 / (3 * np.sqrt(np.pi))
    return eta, vt * three_half / fermi_integrals(eta)[0][0]


donors_full = donors
for _ in range(30):
    eta_full, tail = interior(donors_full)
    donors_full = e * trapped**2 / (8 * eps * (height0 - tail))
eta_full, tail = interior(donors_full)


def poisson_height(pol_left, pol_right, start, dos=0.0):
    """Barrier from a Newton solution of the full Poisson equation."""
    x = np.linspace(-80e-9, 80e-9, 3201)
    h = x[1] - x[0]
    mid = 0.5 * (x[1:] + x[:-1])
    bound = -np.diff(np.where(mid < 0, pol_left, pol_right)) / h
    c = len(x) // 2 - 1
    reach = np.sqrt(2 * eps * start / (e * donors_full))
    u = start * np.clip(1 - np.abs(x) / reach, 0, None)**2
    for _ in range(100):
        half, minus_half = fermi_integrals(eta_full - u[1:-1] / vt)
        rho = e * (donors_full - band_density * half) + bound
        slope = e * band_density * minus_half / vt
        rho[c] -= e * (trapped + dos * (height0 - u[c + 1])) / h
        slope[c] += e * dos / h
        residual = u[2:] - 2 * u[1:-1] + u[:-2] - h**2 * rho / eps
        bands = np.ones((3, len(rho)))
        bands[1] = -2 - h**2 * slope / eps
        delta = solve_banded((1, 1), bands, -residual)
        largest = np.max(np.abs(delta))
        u[1:-1] += delta * min(1.0, 0.2 / largest) if largest > 0 else 0
        if largest < 1e-8:
            return u[c + 1]
    raise AssertionError("Poisson solution did not converge")


numeric0 = poisson_height(0, 0, height0)
numeric1 = poisson_height(piezo / 2, -piezo / 2, height1)
numeric_one = poisson_height(piezo, 0, height1)
numeric_same = poisson_height(piezo / 2, piezo / 2, height0)
dos_test = 1e17
numeric_refill = poisson_height(piezo / 2, -piezo / 2, height0, dos_test)
full1 = barrier(fraction, 0, tail)
full_refill = barrier(fraction, dos_test, tail)
assert abs(numeric0 - height0) < 2e-4
assert abs(numeric1 - full1) < 2e-4
assert abs(numeric_one - numeric1) < 1e-6
assert abs(numeric_same - numeric0) < 1e-6
assert abs(numeric_refill - full_refill) < 2e-4

# Low-voltage thermionic conductance from the Fermi supply function
def supply(height):
    return quad(lambda y: np.log1p(np.exp(eta_full - height / vt - y)),
                0, 40, epsabs=0)[0]


gain = np.exp((height0 - height1) / vt)
assert abs(supply(height1) / supply(height0) / gain - 1) < 1e-5

# Tunnelling through both halves of the parabolic barrier
e00 = hbar / 2 * np.sqrt(donors / (mass * eps))
u_par = e00 / (2 * vt)
transport = height1 * np.tanh(u_par) / u_par


def exponent(energy):
    turn = width1 * (1 - np.sqrt(energy / height1))

    def kappa(y):
        bend = height1 * (1 - y * turn / width1)**2 - energy
        return np.sqrt(2 * mass * e * max(bend, 0.0)) / hbar
    return energy / vt + 4 * turn * quad(kappa, 0, 1)[0]


best = minimize_scalar(exponent, bounds=(1e-3, height1 - 1e-6),
                       method="bounded", options={"xatol": 1e-8})
assert abs(best.fun * vt - transport) < 1e-5
assert abs(best.x - height1 / np.cosh(u_par)**2) < 1e-3

# Capture time of an empty trap, for a rough capture cross-section
speed = np.sqrt(8 * kB * temperature / (np.pi * mass))
v_scale = np.sqrt(2 * kB * temperature / mass)
mean_y = quad(lambda y: 4 / np.sqrt(np.pi) * y**3 * np.exp(-y * y), 0, 10)[0]
assert abs(mean_y * v_scale / speed - 1) < 1e-8
cross_section = 1e-19


def capture_time(height):
    density = band_density * fermi_integrals(eta_full - height / vt)[0][0]
    return 1 / (cross_section * speed * density)


# Remaining scales, from rough material constants
d33, young, deformation = 12e-12, 140e9, 4.0
stress = piezo / (2 * d33)
strain_shift = deformation * stress / young
spacing = 1 / np.sqrt(trapped)
roughness = e / (4 * np.pi * eps * spacing)

# Limits of the refilling formula
assert abs(barrier(fraction, 1e10) - height1) < 1e-5
assert abs(barrier(fraction, 1e22) - height0) < 1e-4

print("INPUTS")
print(f"trapped electrons N0: {trapped*1e-4:.2e} cm^-2")
print(f"initial barrier: {height0:.2f} eV")
print(f"piezoelectric charge Q: {piezo*100:.2f} uC/cm^2")
print(f"temperature: {temperature:.0f} K; kT: {vt:.5f} eV")
print(f"relative permittivity (rough): {rel_perm:.1f}")
print(f"electron mass (rough): {rel_mass:.2f} m_e")
print("MAIN RESULT, FIXED TRAPPED CHARGE")
print(f"trapped charge e*N0: {e*trapped*100:.4f} uC/cm^2")
print(f"Q/e: {piezo/e*1e-4:.4e} cm^-2")
print(f"fraction Q/(e*N0): {fraction:.4f}")
print(f"net electrons N0-Q/e: {net*1e-4:.4e} cm^-2")
print(f"height ratio: {(1-fraction)**2:.4f}")
print(f"new barrier: {height1:.4f} eV = {height1*e:.3e} J")
print(f"fall of barrier: {height0-height1:.4f} eV")
print(f"linear estimate of new barrier: {linear:.4f} eV")
print(f"donor density, depletion model: {donors*1e-6:.3e} cm^-3")
print(f"width per side before, after: {width0*1e9:.2f}, {width1*1e9:.2f} nm")
print(f"peak field before, after: {field0*1e-8:.3f}, {field1*1e-8:.3f} MV/cm")
print(f"thermionic conductance ratio: {gain:.2e}")
print(f"stress needed, d33 = {d33*1e12:.0f} pC/N: {stress*1e-6:.0f} MPa")
print("MOBILE ELECTRONS, FERMI STATISTICS")
print(f"conduction-band density: {band_density*1e-6:.3e} cm^-3")
print(f"donor density, full model: {donors_full*1e-6:.3e} cm^-3")
print(f"interior Fermi level minus band edge: {eta_full*vt:.4f} eV")
print(f"pressure per electron t: {tail:.4f} eV; t/kT: {tail/vt:.3f}")
print(f"new barrier, corrected formula: {full1:.4f} eV")
print(f"Poisson solution, no stress: {numeric0:.4f} eV")
print(f"Poisson solution, both grains polarized: {numeric1:.4f} eV")
print(f"Poisson solution, one grain polarized: {numeric_one:.4f} eV")
print(f"Poisson solution, equal polarization: {numeric_same:.4f} eV")
print("TRAP REFILLING")
for d in (1e16, 1e17, 1e18):
    print(f"new barrier, D = {d*1e-4:.0e} cm^-2/eV: "
          f"{barrier(fraction, d):.4f} eV")
print(f"with mobile electrons, D = {dos_test*1e-4:.0e} cm^-2/eV: "
      f"{full_refill:.4f} eV")
print(f"Poisson solution for that D: {numeric_refill:.4f} eV")
print(f"capture cross-section (rough): {cross_section*1e4:.0e} cm^2")
print(f"mean thermal speed: {speed*100:.2e} cm/s")
print(f"capture time at initial barrier: {capture_time(height0):.1e} s")
print(f"capture time at new barrier: {capture_time(height1):.1e} s")
print("OTHER NEGLECTED EFFECTS")
print(f"tunnelling energy E00: {e00:.4f} eV; u: {u_par:.3f}")
print(f"most likely crossing energy: {best.x:.4f} eV")
print(f"least crossing exponent times kT: {transport:.4f} eV")
print(f"mean trap spacing: {spacing*1e9:.2f} nm")
print(f"Coulomb energy at that spacing: {roughness:.4f} eV")
print(f"rough Young modulus: {young*1e-9:.0f} GPa")
print(f"rough deformation potential: {deformation:.0f} eV")
print(f"band-edge shift under strain: {strain_shift:.4f} eV")
print("done: every assertion held")
```

Output:

```
INPUTS
trapped electrons N0: 5.50e+12 cm^-2
initial barrier: 0.81 eV
piezoelectric charge Q: 0.25 uC/cm^2
temperature: 300 K; kT: 0.02585 eV
relative permittivity (rough): 8.5
electron mass (rough): 0.24 m_e
MAIN RESULT, FIXED TRAPPED CHARGE
trapped charge e*N0: 0.8812 uC/cm^2
Q/e: 1.5604e+12 cm^-2
fraction Q/(e*N0): 0.2837
net electrons N0-Q/e: 3.9396e+12 cm^-2
height ratio: 0.5131
new barrier: 0.4156 eV = 6.659e-20 J
fall of barrier: 0.3944 eV
linear estimate of new barrier: 0.3504 eV
donor density, depletion model: 9.938e+17 cm^-3
width per side before, after: 27.67, 19.82 nm
peak field before, after: 0.585, 0.419 MV/cm
thermionic conductance ratio: 4.22e+06
stress needed, d33 = 12 pC/N: 104 MPa
MOBILE ELECTRONS, FERMI STATISTICS
conduction-band density: 2.950e+18 cm^-3
donor density, full model: 1.029e+18 cm^-3
interior Fermi level minus band edge: -0.0241 eV
pressure per electron t: 0.0274 eV; t/kT: 1.061
new barrier, corrected formula: 0.4290 eV
Poisson solution, no stress: 0.8100 eV
Poisson solution, both grains polarized: 0.4290 eV
Poisson solution, one grain polarized: 0.4290 eV
Poisson solution, equal polarization: 0.8100 eV
TRAP REFILLING
new barrier, D = 1e+12 cm^-2/eV: 0.4866 eV
new barrier, D = 1e+13 cm^-2/eV: 0.6946 eV
new barrier, D = 1e+14 cm^-2/eV: 0.7949 eV
with mobile electrons, D = 1e+13 cm^-2/eV: 0.6957 eV
Poisson solution for that D: 0.6957 eV
capture cross-section (rough): 1e-15 cm^2
mean thermal speed: 2.20e+07 cm/s
capture time at initial barrier: 1.6e+03 s
capture time at new barrier: 3.8e-04 s
OTHER NEGLECTED EFFECTS
tunnelling energy E00: 0.0130 eV; u: 0.251
most likely crossing energy: 0.3905 eV
least crossing exponent times kT: 0.4071 eV
mean trap spacing: 4.26 nm
Coulomb energy at that spacing: 0.0397 eV
rough Young modulus: 140 GPa
rough deformation potential: 4 eV
band-edge shift under strain: 0.0030 eV
done: every assertion held
```
